# Why the thermal conductivity of a glass rises with temperature: a program that tests the result

```python
"""
Result under test: a harmonic disordered solid has thermal conductivity
    kappa(T) = (1/V) sum_m C_m(T) D_m,
    D_m = (pi / w_m^2) sum_n A_mn^2 delta(w_m - w_n),
with D_m free of temperature, so kappa rises with T only through the
heat capacities C_m. If the mean D_m stays finite as the solid grows,
kappa saturates at (k_B/V) sum_m D_m. With sound waves the mean can diverge;
the model below avoids them by tying its sites to a frame.

Symbols: K force matrix with masses absorbed (eV^2), w_m mode frequencies
(eV, hbar = 1), A_ij = K_ij (x_j - x_i)/2 current matrix (eV^2 angstrom),
kT thermal energy (eV), V volume (angstrom^3), C_m in units of k_B.
The delta function is a Gaussian of standard deviation 'width' (eV).
Model: cubic lattice, one displacement per site, equal neighbour springs,
and random springs tying every site to a fixed frame (no sound waves).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

KB_EV = const.k / const.e                          # eV per kelvin
TO_SI = const.k * const.e / const.hbar * 1e10      # k_B eV/(hbar A) -> W/(m K)
SPACING = 3.0                                      # angstrom
SPRING_FREQUENCY = 0.03                            # eV
SPRING = SPRING_FREQUENCY**2                       # eV^2
PIN_MAX = 10.0                                     # in units of SPRING
WIDTH = 0.001                                      # eV


def build_solid(shape, periodic, rng):
    """Force matrix K, current matrix A and x positions."""
    index = np.arange(np.prod(shape)).reshape(shape)
    K = np.diag(rng.uniform(0.0, PIN_MAX * SPRING, index.size))
    A = np.zeros_like(K)
    for axis in range(3):
        first, second = index, np.roll(index, -1, axis=axis)
        if not periodic:
            keep = np.arange(shape[axis] - 1)
            first = np.take(first, keep, axis=axis)
            second = np.take(second, keep, axis=axis)
        i, j = first.ravel(), second.ravel()
        K[i, j] -= SPRING
        K[j, i] -= SPRING
        K[i, i] += SPRING
        K[j, j] += SPRING
        if axis == 0:
            A[i, j] = -SPRING * SPACING / 2
            A[j, i] = SPRING * SPACING / 2
    x = SPACING * np.indices(shape)[0].ravel().astype(float)
    return K, A, x - x.mean()


def normal_modes(K, A):
    squares, vectors = np.linalg.eigh(K)
    assert squares[0] > 0
    return np.sqrt(squares), vectors.T @ A @ vectors


def gaussian(difference, width):
    return np.exp(-0.5 * (difference / width)**2) / (width * np.sqrt(2 * np.pi))


def diffusivities(w, A_modes, width):
    delta = gaussian(np.subtract.outer(w, w), width)
    return np.pi / w**2 * np.sum(A_modes**2 * delta, axis=1)


def heat_capacity(w, kT):
    half = w / (2 * kT)
    return (half / np.sinh(half))**2


def log_slope(w, kT):
    ratio = w / kT
    return ratio / np.tanh(ratio / 2) - 2


def occupation_quotient(w, kT):
    """(n_n - n_m)/(w_m - w_n), written so that close levels are accurate."""
    gap = np.subtract.outer(w, w) + 1e-12 * np.eye(w.size)
    s = np.sinh(w / (2 * kT))
    return np.sinh(gap / (2 * kT)) / (2 * gap * np.outer(s, s))


def kubo_conductivity(w, A_modes, kT, width, volume):
    """Current correlation integrated with damping exp(-(width t)^2/2)."""
    amplitude2 = A_modes**2 * np.add.outer(w, w)**2 / (4 * np.outer(w, w))
    delta = gaussian(np.subtract.outer(w, w), width)
    total = np.sum(amplitude2 * occupation_quotient(w, kT) * delta)
    return np.pi * total / (volume * kT)


def current_after_gradient(K, A, x, g, kT, time, classical=False):
    """Mean current at 'time' from the state exp(-(H + g R)/kT)."""
    M = 1 + g * x
    K_eff = K + g * (x[:, None] * K + K * x[None, :]) / 2
    root = np.sqrt(M)
    if classical:
        uu = kT * np.linalg.inv(K_eff)
        pp = kT * np.diag(1 / M)
    else:
        squares, vec = np.linalg.eigh(root[:, None] * K_eff * root[None, :])
        f = np.sqrt(squares)
        coth = 1 / np.tanh(f / (2 * kT))
        uu = (vec * (coth / (2 * f))) @ vec.T * np.outer(root, root)
        pp = (vec * (coth * f / 2)) @ vec.T / np.outer(root, root)
    squares, vec = np.linalg.eigh(K)
    f = np.sqrt(squares)
    cosine = (vec * np.cos(f * time)) @ vec.T
    w_sine = (vec * (f * np.sin(f * time))) @ vec.T
    sine_w = (vec * (np.sin(f * time) / f)) @ vec.T
    pu = -w_sine @ uu @ cosine + cosine @ pp @ sine_w
    return np.sum(A * pu)


def response_per_gradient(K, A, x, kT, time, classical=False):
    g = 1e-4
    plus = current_after_gradient(K, A, x, g, kT, time, classical)
    minus = current_after_gradient(K, A, x, -g, kT, time, classical)
    return (plus - minus) / (2 * g)


def response_from_modes(w, A_modes, kT, time):
    """Time integral of the quantum current correlation, all mode pairs."""
    gap = np.subtract.outer(w, w) + 1e-12 * np.eye(w.size)
    total = np.add.outer(w, w)
    product = 4 * np.outer(w, w)
    n = 1 / np.expm1(w / kT)
    slow = (A_modes**2 * total**2 / product * occupation_quotient(w, kT)
            * np.sin(gap * time) / gap)
    fast = (A_modes**2 * gap**2 / product * (1 + np.add.outer(n, n)) / total
            * np.sin(total * time) / total)
    return np.sum(slow + fast)


# Small open cluster: a real temperature gradient against the mode formula
K, A, x = build_solid((4, 3, 2), False, np.random.default_rng(5))
w_small, A_small = normal_modes(K, A)
times = [20.0, 60.0, 150.0]
direct = np.array([response_per_gradient(K, A, x, 0.03, t) for t in times])
modes = np.array([response_from_modes(w_small, A_small, 0.03, t) for t in times])
gradient_error = np.max(abs(direct - modes)) / np.max(abs(direct))
assert gradient_error < 1e-4

# Classical statistics is the high-temperature limit of the quantum current
hot = 5.0
quantum = np.array([response_per_gradient(K, A, x, hot, t) for t in times]) / hot
classical = np.array([response_per_gradient(K, A, x, 0.03, t, True)
                      for t in times]) / 0.03
classical_error = np.max(abs(quantum - classical)) / np.max(abs(classical))
assert classical_error < 1e-3

# Heat capacity and its slope from explicit sums over oscillator levels
levels = np.arange(2000)


def mean_energy(w, kT):
    weight = np.exp(-levels * w / kT)
    return w * np.sum(levels * weight) / np.sum(weight)


for w_test, kT in [(0.1, 0.02), (0.1, 0.1), (0.05, 0.2)]:
    h = 1e-4 * kT
    numeric = (mean_energy(w_test, kT + h) - mean_energy(w_test, kT - h)) / (2 * h)
    assert abs(numeric / heat_capacity(w_test, kT) - 1) < 1e-5
    e = 1e-2

    def level_variance(temperature):
        weight = np.exp(-levels * w_test / temperature)
        weight /= weight.sum()
        mean = np.sum(levels * weight)
        return (w_test / temperature)**2 * np.sum((levels - mean)**2 * weight)

    slope = np.log(level_variance(kT * np.exp(e))
                   / level_variance(kT * np.exp(-e))) / (2 * e)
    assert abs(slope - log_slope(w_test, kT)) < 1e-3
half_ratio = brentq(lambda r: heat_capacity(r, 1.0) - 0.5, 0.1, 10)

# Large periodic sample
size = 12
K, A, x = build_solid((size,) * 3, True, np.random.default_rng(1))
w, A_modes = normal_modes(K, A)
volume = w.size * SPACING**3
D = diffusivities(w, A_modes, WIDTH)
kappa_limit = D.sum() / volume


def kappa(kT):
    return np.sum(heat_capacity(w, kT) * D) / volume


thermal = np.array([0.01, 0.02, 0.03, 0.05, 0.10, 0.20])
kappas = np.array([kappa(kT) for kT in thermal])
kubo = np.array([kubo_conductivity(w, A_modes, kT, WIDTH, volume)
                 for kT in thermal])
kubo_error = np.max(abs(kubo / kappas - 1))
assert kubo_error < 0.02           # finite level width, second order in width
assert np.all(np.diff(kubo) > 0) and kubo[-1] < kappa_limit

# Level width and sample size
D_wide = diffusivities(w, A_modes, 2 * WIDTH)
width_change = D_wide.sum() / D.sum() - 1
assert abs(width_change) < 0.15    # the limit is not converged in level width
K2, A2, _ = build_solid((10,) * 3, True, np.random.default_rng(2))
w2, A2_modes = normal_modes(K2, A2)
limit_small = diffusivities(w2, A2_modes, WIDTH).sum() / (w2.size * SPACING**3)
size_change = limit_small / kappa_limit - 1
assert abs(size_change) < 0.15     # different disorder and fewer levels

# Share of the upper half of the modes, slope, and heat capacity
upper = np.arange(w.size) >= w.size // 2
shares, slopes, capacities = [], [], []
for kT in thermal:
    weights = heat_capacity(w, kT) * D
    weights /= weights.sum()
    shares.append(weights[upper].sum())
    slopes.append(np.sum(weights * log_slope(w, kT)))
    capacities.append(heat_capacity(w, kT).mean())
    e = 1e-3
    kubo_free = np.log(kappa(kT * np.exp(e)) / kappa(kT * np.exp(-e))) / (2 * e)
    assert abs(kubo_free - slopes[-1]) < 1e-4
assert np.all(np.diff(shares) > 0)

# Approach to the limit
w2_mean = np.sum(D * w**2) / D.sum()
kT_high = 0.5
deficit = 1 - kappa(kT_high) / kappa_limit
deficit_formula = w2_mean / (12 * kT_high**2)
assert abs(deficit / deficit_formula - 1) < 0.01

# Diffusivity falling as T^(-p): position of the conductivity maximum


def maximum_position(p):
    found = minimize_scalar(lambda s: -(np.log(kappa(np.exp(s))) - p * s),
                            bounds=(np.log(0.005), np.log(2.0)),
                            method="bounded", options={"xatol": 1e-7})
    return np.exp(found.x)


peak_weak, peak_strong = maximum_position(0.1), maximum_position(1.0)
peak_estimate = np.sqrt(w2_mean / 0.6)
assert abs(peak_weak / peak_estimate - 1) < 0.05
assert peak_strong < peak_weak

print(f"lattice spacing: {SPACING:.1f} angstrom")
print(f"neighbour spring frequency: {SPRING_FREQUENCY:.3f} eV")
print(f"largest pinning spring / neighbour spring: {PIN_MAX:.0f}")
print(f"sites = modes: {w.size}")
print(f"level width: {WIDTH:.4f} eV")
print(f"mean level spacing: {(w[-1] - w[0]) / (w.size - 1):.2e} eV")
print(f"lowest, median, highest frequency: {w[0]:.4f} {np.median(w):.4f} {w[-1]:.4f} eV")
for q, part in enumerate(np.array_split(D, 4), start=1):
    print(f"mean D, frequency quarter {q}: {part.mean():.5f} eV angstrom^2/hbar")
print(f"mean D, all modes: {D.mean():.5f} eV angstrom^2/hbar")
print(f"C = k_B/2 at hbar w/(k_B T): {half_ratio:.3f}")
print("columns: k_B T (eV), T (K), C/(N k_B), kappa (W/(m K)),")
print("  kappa/limit, share of upper half of modes, dln kappa/dln T")
for row in zip(thermal, thermal / KB_EV, capacities, kappas * TO_SI,
               kappas / kappa_limit, shares, slopes):
    print("{:.2f} {:7.1f} {:.4f} {:.4f} {:.4f} {:.4f} {:.4f}".format(*row))
print(f"kappa limit: {kappa_limit:.4e} k_B eV/(hbar angstrom)")
print(f"kappa limit: {kappa_limit * TO_SI:.4f} W/(m K)")
print(f"upper-half share in the limit: {D[upper].sum() / D.sum():.4f}")
print(f"D-weighted rms frequency: {np.sqrt(w2_mean):.4f} eV")
print(f"deficit at k_B T = {kT_high} eV, direct: {deficit:.6f}")
print(f"deficit at k_B T = {kT_high} eV, formula: {deficit_formula:.6f}")
print(f"maximum for D ~ T^-0.1, direct: k_B T = {peak_weak:.4f} eV")
print(f"maximum for D ~ T^-0.1, estimate: k_B T = {peak_estimate:.4f} eV")
print(f"maximum for D ~ T^-1, direct: k_B T = {peak_strong:.4f} eV")
print(f"gradient test, relative error: {gradient_error:.1e}")
print(f"classical limit test, relative error: {classical_error:.1e}")
print(f"Kubo sum against sum of C D, largest deviation: {100 * kubo_error:.3f} %")
print(f"limit change for doubled width: {100 * width_change:.2f} %")
print(f"limit change for 10x10x10 sample: {100 * size_change:.2f} %")
print("no test failed")
```

Running it gives:

```
lattice spacing: 3.0 angstrom
neighbour spring frequency: 0.030 eV
largest pinning spring / neighbour spring: 10
sites = modes: 1728
level width: 0.0010 eV
mean level spacing: 4.54e-05 eV
lowest, median, highest frequency: 0.0519 0.0994 0.1303 eV
mean D, frequency quarter 1: 0.02904 eV angstrom^2/hbar
mean D, frequency quarter 2: 0.02454 eV angstrom^2/hbar
mean D, frequency quarter 3: 0.01991 eV angstrom^2/hbar
mean D, frequency quarter 4: 0.01895 eV angstrom^2/hbar
mean D, all modes: 0.02311 eV angstrom^2/hbar
C = k_B/2 at hbar w/(k_B T): 2.983
columns: k_B T (eV), T (K), C/(N k_B), kappa (W/(m K)),
  kappa/limit, share of upper half of modes, dln kappa/dln T
0.01   116.0 0.0132 0.0029 0.0161 0.0522 5.4230
0.02   232.1 0.2035 0.0400 0.2229 0.2234 2.4215
0.03   348.1 0.4486 0.0844 0.4702 0.3122 1.3374
0.05   580.2 0.7314 0.1338 0.7451 0.3762 0.5593
0.10  1160.5 0.9219 0.1663 0.9264 0.4087 0.1508
0.20  2320.9 0.9797 0.1761 0.9809 0.4174 0.0385
kappa limit: 8.5595e-04 k_B eV/(hbar angstrom)
kappa limit: 0.1795 W/(m K)
upper-half share in the limit: 0.4204
D-weighted rms frequency: 0.0964 eV
deficit at k_B T = 0.5 eV, direct: 0.003094
deficit at k_B T = 0.5 eV, formula: 0.003101
maximum for D ~ T^-0.1, direct: k_B T = 0.1234 eV
maximum for D ~ T^-0.1, estimate: k_B T = 0.1245 eV
maximum for D ~ T^-1, direct: k_B T = 0.0359 eV
gradient test, relative error: 3.6e-07
classical limit test, relative error: 2.4e-05
Kubo sum against sum of C D, largest deviation: 0.091 %
limit change for doubled width: 9.13 %
limit change for 10x10x10 sample: -8.02 %
no test failed
```
